# Direct One-Phonon Spin Relaxation: Kramers and Non-Kramers Field Laws: a program that tests the result

```python
# Result under test: direct one-phonon relaxation of a pair of levels split
# by a field B, at temperature T far above the splitting, follows
#   non-Kramers pair : W = 64 beta^2 K b^2 T / (pi rho)
#   Kramers doublet  : W = 64 beta^2 K b^4 sin^2 cos^2 T / (pi rho gap^2)
# W: sum of upward and downward rates; b = Bohr magneton * B (g = 2);
# beta: strain coupling; rho: density; gap: distance to the upper doublet;
# K = 2/(15 cl^5) + 1/(5 ct^5), cl and ct the sound speeds; sin and cos of
# the angle between field and defect axis. Algebra in atomic units, k_B = 1.
import numpy as np
from scipy import constants as sc


def const(name):
    return sc.physical_constants[name][0]


HARTREE = const("Hartree energy in eV")
AU_TIME = const("atomic unit of time")
AU_SPEED = const("atomic unit of velocity")
BOHR = const("Bohr radius")
MU_B = const("Bohr magneton in eV/T")
K_B = const("Boltzmann constant in eV/K")

# ---------- illustrative input parameters ----------
# beta_nv is not a measured value: first-principles spin-strain constants
# suggest roughly 6e-6 eV for the strain form used here. The NV pair also
# couples to eps_xz and eps_yz; that part is left out and may well dominate,
# so the NV rates below are model values, not predictions for the real centre
density_si, cl_si, ct_si = 3500.0, 18000.0, 12000.0
beta_nv_ev, zfs_nv_ev = 5e-5, 1.2e-5
beta_sn_ev, gap_sn_ev = 3.0, 3.5e-3
static_sn_ev, static_nv_ev = 1e-4, 2e-8
theta = np.pi / 4
field0, temp0 = 0.1, 1.0

rho = density_si * BOHR**3 / sc.m_e
cl, ct = cl_si / AU_SPEED, ct_si / AU_SPEED
beta_nv, zfs_nv = beta_nv_ev / HARTREE, zfs_nv_ev / HARTREE
beta_sn, gap_sn = beta_sn_ev / HARTREE, gap_sn_ev / HARTREE
static_sn, static_nv = static_sn_ev / HARTREE, static_nv_ev / HARTREE


def zeeman(field):
    return MU_B * field / HARTREE


def thermal(temp):
    return K_B * temp / HARTREE


def sound_factor(c_long, c_trans):
    return 2 / (15 * c_long**5) + 1 / (5 * c_trans**5)


K = sound_factor(cl, ct)
strength_nv = beta_nv**2 * K / (np.pi * rho)
strength_sn = beta_sn**2 * K / (np.pi * rho)


def pair_rate(strength, omega, temp, element_sum):
    """Up plus down rate; element_sum = sum of squared elements."""
    return strength * omega**3 * element_sum / np.tanh(omega / (2 * temp))


# ---------- phonon average: explicit sum over modes of a box ----------
rng = np.random.default_rng(7)
M = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
M = (M + M.T) / 2
M -= np.eye(3) * np.trace(M) / 3
axis = np.arange(-26, 27)
modes = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
modes = modes[np.any(modes != 0, axis=1)]
k_vec = modes / 20.0
volume = (2 * np.pi * 20.0)**3
k_len = np.linalg.norm(k_vec, axis=1)
k_hat = k_vec / k_len[:, None]
pol1 = np.cross(k_hat, np.array([0.3137, 0.5471, 0.7793]))
pol1 /= np.linalg.norm(pol1, axis=1)[:, None]
pol2 = np.cross(k_hat, pol1)
width = 0.04
box_ratios = []
for speed, pols, weight in ((1.2, (k_hat,), 2 / 15),
                            (1.0, (pol1, pol2), 1 / 5)):
    freq = speed * k_len
    line = np.exp(-((freq - 1) / width)**2 / 2)
    line /= width * np.sqrt(2 * np.pi)
    total = 0.0
    for pol in pols:
        amp = np.einsum("ni,ij,nj->n", k_vec, M, pol)
        total += np.sum(2 * np.pi * abs(amp)**2 * line
                        / (2 * volume * freq))
    formula = weight * np.sum(abs(M)**2) / (2 * np.pi * speed**5)
    box_ratios.append(total / formula)
    # the finite line width alone raises the sum by 3*width^2 = 0.5 percent
    assert abs(total / formula - 1) < 0.01

# ---------- time reversal on random matrices with half-integer spin -------
U = np.kron(np.eye(3), np.array([[0, 1], [-1, 0]]))


def random_operator(parity):
    X = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
    X = (X + X.conj().T) / 2
    return (X + parity * U @ X.conj() @ U.T) / 2


H0 = 0.5 * random_operator(1) + np.kron(np.diag([0, 4, 8]), np.eye(2))
V, W_even, Z = random_operator(1), random_operator(1), random_operator(-1)
E0, states = np.linalg.eigh(H0)
ground = states[:, :2]
ground = ground @ np.linalg.eigh(ground.conj().T @ Z @ ground)[1]
a_vec, b_vec = ground[:, 0], ground[:, 1]
zero_field_element = abs(a_vec.conj() @ V @ b_vec)
assert zero_field_element < 1e-12


def path(X, Y, mid):
    return (a_vec.conj() @ X @ mid) * (mid.conj() @ Y @ b_vec)


mid = states[:, 2]
mid_rev = U @ mid.conj()
assert abs(path(V, W_even, mid)) > 1e-4
assert abs(path(V, W_even, mid_rev) + path(W_even, V, mid)) < 1e-12
assert abs(path(V, Z, mid_rev) - path(Z, V, mid)) < 1e-12
slope = sum((path(V, Z, states[:, n]) + path(Z, V, states[:, n]))
            / (E0[0] - E0[n]) for n in range(2, 6))
small = 1e-4
vec = np.linalg.eigh(H0 + small * Z)[1]
numeric_slope = abs(vec[:, 0].conj() @ V @ vec[:, 1]) / small
slope_ratio = numeric_slope / abs(slope)
assert abs(slope_ratio - 1) < 2e-3   # next order in the small field

# ---------- non-Kramers pair: spin triplet, field on the axis ----------
r = 1 / np.sqrt(2)
Sx = np.array([[0, r, 0], [r, 0, r], [0, r, 0]], complex)
Sy = np.array([[0, -1j * r, 0], [1j * r, 0, -1j * r], [0, 1j * r, 0]])
Sz = np.diag([1, 0, -1]).astype(complex)
quad = [Sx @ Sx - Sy @ Sy, Sx @ Sy + Sy @ Sx]
tilt = [Sx @ Sz + Sz @ Sx, Sy @ Sz + Sz @ Sy]


def squares(ops, u, v):
    return sum(abs(u.conj() @ op @ v)**2 for op in ops)


def triplet(b, static=0.0):
    E, v = np.linalg.eigh(zfs_nv * Sz @ Sz + 2 * b * Sz + static * quad[0])
    zero = int(np.argmax(abs(v[1])))
    low, high = [i for i in range(3) if i != zero]
    return E, v, low, high, zero


def triplet_pair(b, static=0.0):
    E, v, low, high, _ = triplet(b, static)
    return E[high] - E[low], squares(quad, v[:, high], v[:, low])


def rate_nv(field, temp):
    w, s = triplet_pair(zeeman(field))
    return pair_rate(strength_nv, w, thermal(temp), s)


for b in (static_nv / 10, static_nv / 2, 3 * static_nv):
    w, s = triplet_pair(b, static_nv)
    floor_law = 2 * (4 * b)**2 + (2 * static_nv)**2
    # splittings near 1e-9 sit on levels near 1e-6: rounding is below 1e-6
    assert abs(w**2 * s / floor_law - 1) < 1e-5

# ---------- Kramers doublet: orbital doublet times spin one half ----------
px = np.array([[0, 1], [1, 0]], complex)
py = np.array([[0, -1j], [1j, 0]])
pz = np.diag([1, -1]).astype(complex)
one = np.eye(2)
orbital = [np.kron(px, one), np.kron(py, one)]


def doublet_levels(b, static=0.0, orb=0.0, angle=theta):
    H = gap_sn / 2 * np.kron(pz, pz) + static * orbital[0]
    H = H + b * np.kron(one, np.cos(angle) * pz + np.sin(angle) * px)
    H = H + orb * b * np.cos(angle) * np.kron(pz, one)
    return np.linalg.eigh(H)


def doublet_pair(b, **options):
    E, v = doublet_levels(b, **options)
    return E[1] - E[0], squares(orbital, v[:, 1], v[:, 0])


def rate_sn(field, temp, **options):
    w, s = doublet_pair(zeeman(field), **options)
    return pair_rate(strength_sn, w, thermal(temp), s)


for b in (zeeman(field0), 0.05 * gap_sn, 0.3 * gap_sn):
    for angle in (0.4, theta, 1.2):
        n_plus = np.array([b * np.sin(angle),
                           b * np.cos(angle) + gap_sn / 2])
        n_minus = n_plus - np.array([0, gap_sn])
        l_plus, l_minus = np.linalg.norm(n_plus), np.linalg.norm(n_minus)
        cos_alpha = n_plus @ n_minus / (l_plus * l_minus)
        w, s = doublet_pair(b, angle=angle)
        assert abs(w / abs(l_plus - l_minus) - 1) < 1e-8
        assert abs(s / (1 + cos_alpha) - 1) < 1e-6

# lattice rotation has no element inside either ideal pair
b0, t0 = zeeman(field0), thermal(temp0)
E, v = doublet_levels(b0)
turn = [np.kron(pz, px), np.kron(pz, py)]
assert squares(turn, v[:, 1], v[:, 0]) < 1e-16
E3, v3, low, high, zero = triplet(b0)
assert squares(tilt, v3[:, high], v3[:, low]) < 1e-16

# ---------- closed laws against diagonalization ----------
law_nv = 64 * beta_nv**2 * K * b0**2 * t0 / (np.pi * rho)
law_sn = (64 * beta_sn**2 * K * b0**4 * t0 / (np.pi * rho * gap_sn**2)
          * np.sin(theta)**2 * np.cos(theta)**2)
full_nv, full_sn = rate_nv(field0, temp0), rate_sn(field0, temp0)
# the laws drop the (splitting/2T)^2/3 term, below 1 percent here
assert abs(full_nv / law_nv - 1) < 0.01
assert abs(full_sn / law_sn - 1) < 0.01


def exponent(high_value, low_value):
    return np.log2(high_value / low_value)


p_nv = exponent(full_nv, rate_nv(field0 / 2, temp0))
p_sn = exponent(full_sn, rate_sn(field0 / 2, temp0))
q_nv = exponent(rate_nv(field0, 2 * temp0), full_nv)
q_sn = exponent(rate_sn(field0, 2 * temp0), full_sn)
strained = rate_sn(field0, temp0, static=static_sn)
p_strained = exponent(strained,
                      rate_sn(field0 / 2, temp0, static=static_sn))
assert abs(p_nv - 2) < 0.02 and abs(p_sn - 4) < 0.02
assert abs(q_nv - 1) < 0.02 and abs(q_sn - 1) < 0.02
assert abs(p_strained - 4) < 0.02


# ---------- size of neglected two-phonon relaxation ----------
def orbach(field, temp, static):
    """Population estimate of relaxation through the upper doublet."""
    T = thermal(temp)
    E, v = doublet_levels(zeeman(field), static=static)

    def down(e, g):
        w = E[e] - E[g]
        return (strength_sn * w**3 * squares(orbital, v[:, g], v[:, e])
                / -np.expm1(-w / T))

    total = 0.0
    for e in (2, 3):
        d0, d1 = down(e, 0), down(e, 1)
        up0 = d0 * np.exp(-(E[e] - E[0]) / T)
        up1 = d1 * np.exp(-(E[e] - E[1]) / T)
        total += (up0 * d1 + up1 * d0) / (d0 + d1)
    return total


def raman(field, temp, static):
    """Off-resonant two-phonon rate, phonons below half the gap."""
    T = thermal(temp)
    E, v = doublet_levels(zeeman(field), static=static)
    ops = [v.conj().T @ op @ v for op in orbital]
    x, wt = np.polynomial.legendre.leggauss(200)
    w = (x + 1) * gap_sn / 4
    wt = wt * gap_sn / 4
    w_out = w + E[1] - E[0]
    amp2 = np.zeros_like(w)
    for A in ops:
        for B in ops:
            amp = sum(B[0, m] * A[m, 1] / (E[1] + w - E[m])
                      + A[0, m] * B[m, 1] / (E[1] - w_out - E[m])
                      for m in range(4))
            amp2 += abs(amp)**2
    spec = strength_sn**2 * w**3 * w_out**3
    occupation = 1 / np.expm1(w / T) / -np.expm1(-w_out / T)
    return 2 * np.sum(wt * spec * occupation * amp2) / (2 * np.pi)


# without static strain two phonons of the strain coupling used here cannot
# join the two ground levels; one strain phonon plus one lattice-rotation
# phonon can, a process left out of these estimates
assert raman(field0, temp0, 0.0) < 1e-12 * raman(field0, temp0, static_sn)

upper_decay = strength_sn * sum(
    (E[3] - E[g])**3 * squares(orbital, v[:, g], v[:, 3]) for g in (0, 1))
# NV coupling beta to the engineering shears, twice eps_xz and twice eps_yz
third = pair_rate(strength_nv, E3[high] - E3[zero], t0,
                  squares(tilt, v3[:, high], v3[:, zero]))
e_type = [np.diag([1.0, -1.0, 0.0]), np.zeros((3, 3))]
e_type[1][0, 1] = e_type[1][1, 0] = 1
# SnV second coupling: beta to the tensor shears eps_xz and eps_yz; in an
# isotropic solid the added fraction does not depend on their signs
f_type = [np.zeros((3, 3)), np.zeros((3, 3))]
f_type[0][0, 2] = f_type[0][2, 0] = 0.5
f_type[1][1, 2] = f_type[1][2, 1] = 0.5
second_coupling = np.sum(np.square(f_type)) / np.sum(np.square(e_type))
slow, fast = 11600.0, 12800.0
speed_spread = (sound_factor(cl, slow / AU_SPEED)
                / sound_factor(cl, fast / AU_SPEED))
w_nv, s_nv = triplet_pair(b0)
w_sn, s_sn = doublet_pair(b0)
floor_field = 2 * static_nv_ev / (np.sqrt(2) * 4 * MU_B)

# ---------- output ----------
print("NV = nitrogen-vacancy +-1 pair, SnV = tin-vacancy doublet")
print(f"density {density_si/1000:.2f} g/cm3")
print(f"sound speeds: long. {cl_si/1000:.1f}, trans. {ct_si/1000:.1f} km/s")
print(f"NV strain coupling {beta_nv_ev:.1e} eV")
print(f"NV zero-field splitting {zfs_nv_ev:.2e} eV")
print(f"SnV strain coupling {beta_sn_ev:.1f} eV")
print(f"SnV gap to upper doublet {gap_sn_ev:.2e} eV")
print(f"SnV field angle {np.degrees(theta):.0f} degrees")
print(f"temperature {temp0:.1f} K, thermal energy {K_B*temp0:.3e} eV")
print(f"main field {field0:.2f} T, mu_B*B {MU_B*field0:.3e} eV")
print(f"box sum / formula, longitudinal {box_ratios[0]:.4f}")
print(f"box sum / formula, transverse {box_ratios[1]:.4f}")
print(f"random Kramers: zero-field element {zero_field_element:.1e}")
print(f"random Kramers: slope numeric/formula {slope_ratio:.5f}")
print(f"NV splitting at main field {w_nv*HARTREE:.3e} eV")
print(f"SnV splitting at main field {w_sn*HARTREE:.3e} eV")
print(f"NV element (dimensionless) {np.sqrt(s_nv/2):.4f}")
print(f"SnV element (dimensionless) {np.sqrt(s_sn/2):.3e}")
for field in (0.05, 0.1, 0.2):
    print(f"B {field:.2f} T: NV rate {rate_nv(field, temp0)/AU_TIME:.3e}"
          f" 1/s, SnV rate {rate_sn(field, temp0)/AU_TIME:.3e} 1/s")
print(f"closed law at main field: NV {law_nv/AU_TIME:.3e} 1/s")
print(f"closed law at main field: SnV {law_sn/AU_TIME:.3e} 1/s")
print(f"1/W at main field: NV {AU_TIME/full_nv/3600:.2f} h")
print(f"1/W at main field: SnV {AU_TIME/full_sn:.2f} s")
print(f"field exponent 0.05-0.1 T: NV {p_nv:.4f}, SnV {p_sn:.4f}")
print(f"direct T exponent 1-2 K: NV {q_nv:.4f}, SnV {q_sn:.4f}")
print(f"full rate / closed law: NV {full_nv/law_nv:.5f}")
print(f"full rate / closed law: SnV {full_sn/law_sn:.5f}")
print("Neglected effects:")
print(f"NV static strain term {static_nv_ev:.1e} eV")
print(f"NV field where static floor equals B^2 part {floor_field*1e3:.3f} mT")
print(f"NV 0<->+1 rate / pair rate, equal engineering-shear coupling {third/full_nv:.3f}")
print(f"SnV static strain term {static_sn_ev:.1e} eV")
print(f"SnV direct rate, strained/unstrained {strained/full_sn:.4f}")
print(f"SnV field exponent with static strain {p_strained:.4f}")
for orb in (-0.1, 0.1):
    change = rate_sn(field0, temp0, orb=orb) / full_sn
    print(f"SnV rate factor, orbital g-term {orb:+.1f}: {change:.3f}")
print(f"SnV added fraction, equal tensor-shear coupling {second_coupling:.3f}")
print(f"rate ratio, trans. speed {slow/1000:.1f} vs {fast/1000:.1f} km/s:"
      f" {speed_spread:.3f}")
print(f"SnV trans. phonon wavelength {2*np.pi*ct/w_sn*BOHR*1e9:.0f} nm")
print(f"SnV upper-doublet decay rate {upper_decay/AU_TIME:.2e} 1/s")
print(f"SnV precession rate {w_sn/AU_TIME:.2e} rad/s")
for field, temp in ((0.1, 1.0), (0.05, 1.0), (0.1, 2.0)):
    direct = rate_sn(field, temp, static=static_sn)
    print(f"SnV {field:.2f} T, {temp:.0f} K, over direct: Orbach "
          f"{orbach(field, temp, static_sn)/direct:.2e}, Raman "
          f"{raman(field, temp, static_sn)/direct:.2e}")
print("all tests passed")
```

Printed output:

```
NV = nitrogen-vacancy +-1 pair, SnV = tin-vacancy doublet
density 3.50 g/cm3
sound speeds: long. 18.0, trans. 12.0 km/s
NV strain coupling 5.0e-05 eV
NV zero-field splitting 1.20e-05 eV
SnV strain coupling 3.0 eV
SnV gap to upper doublet 3.50e-03 eV
SnV field angle 45 degrees
temperature 1.0 K, thermal energy 8.617e-05 eV
main field 0.10 T, mu_B*B 5.788e-06 eV
box sum / formula, longitudinal 1.0048
box sum / formula, transverse 1.0048
random Kramers: zero-field element 1.6e-16
random Kramers: slope numeric/formula 1.00000
NV splitting at main field 2.315e-05 eV
SnV splitting at main field 8.186e-06 eV
NV element (dimensionless) 1.0000
SnV element (dimensionless) 2.339e-03
B 0.05 T: NV rate 7.851e-06 1/s, SnV rate 4.825e-03 1/s
B 0.10 T: NV rate 3.154e-05 1/s, SnV rate 7.724e-02 1/s
B 0.20 T: NV rate 1.284e-04 1/s, SnV rate 1.239e+00 1/s
closed law at main field: NV 3.135e-05 1/s
closed law at main field: SnV 7.718e-02 1/s
1/W at main field: NV 8.81 h
1/W at main field: SnV 12.95 s
field exponent 0.05-0.1 T: NV 2.0065, SnV 4.0008
direct T exponent 1-2 K: NV 0.9935, SnV 0.9992
full rate / closed law: NV 1.00601
full rate / closed law: SnV 1.00075
Neglected effects:
NV static strain term 2.0e-08 eV
NV field where static floor equals B^2 part 0.122 mT
NV 0<->+1 rate / pair rate, equal engineering-shear coupling 0.519
SnV static strain term 1.0e-04 eV
SnV direct rate, strained/unstrained 0.9935
SnV field exponent with static strain 4.0008
SnV rate factor, orbital g-term -0.1: 1.210
SnV rate factor, orbital g-term +0.1: 0.810
SnV added fraction, equal tensor-shear coupling 0.250
rate ratio, trans. speed 11.6 vs 12.8 km/s: 1.567
SnV trans. phonon wavelength 6063 nm
SnV upper-doublet decay rate 5.24e+10 1/s
SnV precession rate 1.24e+10 rad/s
SnV 0.10 T, 1 K, over direct: Orbach 9.53e-09, Raman 2.18e-03
SnV 0.05 T, 1 K, over direct: Orbach 1.52e-07, Raman 3.40e-02
SnV 0.10 T, 2 K, over direct: Orbach 3.25e+00, Raman 4.57e-01
all tests passed
```
